# Bridge Counting and the Percolation Threshold of Sodium Silicate Networks

## Problem

In silica every silicon is bonded to four oxygens, and every oxygen joins two silicons. Such an oxygen is called a bridge. Adding Na$_2$O breaks bridges: an Si–O–Si link becomes two Si–O$^-$ ends, each compensated by a sodium ion.

Consider sodium silicate of composition (Na$_2$O)$_x$(SiO$_2$)$_{1-x}$, where $x$ is the mole fraction of Na$_2$O. Assume that every silicon keeps four oxygen neighbours and that every oxygen is bonded to either one or two silicons.

1. Find the mean number $\bar n$ of bridging oxygens around a silicon as a function of $x$.
2. Suppose that the broken bridges are chosen at random, independently of one another, and that the silicons form a four-coordinated Bethe lattice. This is an infinite tree in which every site has four neighbours and no path closes into a ring. At what $x$ does the infinite cluster of silicons connected through bridges disappear?

## A tempting solution

Count atoms per formula unit. There are $1-x$ silicons and $x+2(1-x)=2-x$ oxygens. Let $B$ be the number of bridging oxygens and $N$ the number of non-bridging ones. Every oxygen is of one kind or the other, so

$$B+N=2-x .$$

Now count Si–O bonds. Seen from the silicons there are $4(1-x)$. Seen from the oxygens, each bridge contributes two and each non-bridging oxygen one:

$$2B+N=4(1-x).$$

Subtracting the first equation from the second gives

$$B=4-4x-2+x=2-3x,\qquad N=(2-x)-(2-3x)=2x .$$

Each bridge is seen by two silicons, so the mean number around one silicon is

$$\bar n=\frac{2B}{1-x}=\frac{4-6x}{1-x}=\frac{4(1-x)-2x}{1-x}=4-\frac{2x}{1-x}.$$

For the threshold, the argument continues as follows. A path that passes through a silicon enters by one bridge and leaves by another, so a silicon must have two bridges to carry the path onward. The network therefore falls apart when the average silicon has just two bridges:

$$4-\frac{2x}{1-x}=2\quad\Rightarrow\quad 2x=2(1-x)\quad\Rightarrow\quad x=\tfrac12 .$$

This is the metasilicate composition, whose formula suggests endless chains, and that makes the answer look natural.

## Where it fails

The atom count is right. It holds for $0\le x\le 2/3$; beyond $x=2/3$ the number $B$ would be negative, so the assumption that every oxygen is bonded to silicon has to fail there. The factor of two also matters: $\bar n$ counts bridges as seen from a silicon, while the number of bridging atoms per silicon is $\bar n/2$.

The fault is in the second half. It applies the average over all silicons to the silicons met along a path, and these are different populations. A silicon with four bridges can be entered in four ways, a silicon with one bridge in one way, and a silicon with none cannot be entered at all. Following a randomly chosen bridge therefore leads to a silicon with $n$ bridges with a probability proportional to $nP_n$, where $P_n$ is the share of silicons that have $n$ bridges. Normalized, this probability is $nP_n/\bar n$.

One bridge has been used to arrive, so $n-1$ lead onward. Their mean number, the branching number, is

$$b=\sum_n\frac{nP_n}{\bar n}(n-1)=\frac{\overline{n^2}-\bar n}{\bar n}.$$

With the variance $\sigma^2=\overline{n^2}-\bar n^2$ this becomes

$$b=\bar n-1+\frac{\sigma^2}{\bar n}.$$

A connected cluster can grow without end if each arrival produces more than one continuation on average, $b>1$. The tempting solution used $b=\bar n-1$, which drops the variance. That would be justified if every silicon had the same number of bridges, but random breaking does not produce such a network. At $x=1/2$ some silicons have three or four bridges and act as branch points, and they more than make up for the dead ends.

## The right solution

### Fraction of intact bridges

Pure silica has $\bar n=4$, so the fraction of the original bridges that survive is

$$p=\frac{\bar n}{4}=1-\frac{x}{2(1-x)} .$$

The same result follows from the reaction. The $1-x$ silicons of pure silica share $2(1-x)$ bridges, and $x$ units of Na$_2$O break $x$ of them.

To invert the relation, write $x/(1-x)=2(1-p)$. Then $x=2(1-p)-2(1-p)x$, and collecting the terms in $x$ gives

$$x=\frac{2(1-p)}{3-2p}.$$

### The threshold

With independent breaking, each of the four links of a silicon is intact with probability $p$, so

$$P_n=\binom4n p^n(1-p)^{4-n},\qquad \bar n=4p,\qquad \sigma^2=4p(1-p).$$

The branching number is

$$b=4p-1+\frac{4p(1-p)}{4p}=4p-1+1-p=3p .$$

This has a direct reading: a silicon reached through one link has three others, each intact with probability $p$. The threshold $b=1$ lies at $p_c=1/3$. There $\bar n_c=4/3$, and

$$x_c=\frac{2\cdot\frac23}{3-\frac23}=\frac{4/3}{7/3}=\frac47\approx0.571 .$$

**The random Bethe network loses its infinite cluster at 57.1 mol% Na$_2$O, where a silicon has on average 4/3 bridges.**

For the conversion to weight, the atomic masses 22.990 (Na), 28.085 (Si) and 15.999 (O) give 61.979 for Na$_2$O and 60.083 for SiO$_2$. At $x=4/7$ there are four units of the first to three of the second, so the weight fraction is $4(61.979)/[4(61.979)+3(60.083)]=0.579$, or 57.9 wt%.

### How much of the network is connected

The branching argument locates the threshold. A recursion confirms it and also gives the size of the infinite cluster. Let $q$ be the probability that a given link position of a silicon does not lead to infinity. Either the link is broken, with probability $1-p$, or it is intact and all three onward positions at the far silicon fail. On a tree these three branches are independent, hence

$$q=1-p+pq^3 .$$

The value $q=1$ solves this equation for every $p$. Moving everything to one side and dividing out that root,

$$pq^3-q+1-p=(q-1)\left[pq^2+pq-(1-p)\right]=0 .$$

The positive root of the bracket is

$$q=\frac{-p+\sqrt{p^2+4p(1-p)}}{2p}=\frac12\left(\sqrt{\frac4p-3}-1\right).$$

To decide between the roots, consider first the probability that a branch fails to reach a depth of $k$ links. It is zero for $k=0$, and each further level applies the recursion once. The sequence rises from zero and converges to the smallest non-negative root. The bracket's root is below one when $4/p-3<9$, which means $p>1/3$. For smaller $p$ the relevant root is $q=1$, and no infinite cluster exists.

A silicon is outside the infinite cluster if all four of its link positions fail, so the share inside is

$$G=1-q^4 .$$

At $x=0$ we have $p=1$, $q=0$ and $G=1$, as pure silica requires. Close to threshold put $p=\frac13+\epsilon$. To first order $4/p\approx12-36\epsilon$, so the square root is $\sqrt{9-36\epsilon}\approx3-6\epsilon$. This gives $q\approx1-3\epsilon$ and $G\approx12\epsilon$. The infinite cluster vanishes continuously, but with a steep slope.

Above $x_c$ all clusters are finite. Starting from a randomly chosen silicon, the expected number of connected silicons is $4p$ at distance one, $4p(3p)$ at distance two, and so on. Including the starting silicon, the mean cluster size is

$$S=1+4p\sum_{k=0}^{\infty}(3p)^k=1+\frac{4p}{1-3p}=\frac{1+p}{1-3p}.$$

It diverges as $p$ rises to $1/3$, and it equals 1 at $x=2/3$, where every silicon is isolated.

### Four compositions

At the disilicate composition $x=1/3$, the ratio $x/(1-x)$ is $1/2$. Then $\bar n=4-1=3$ and $p=3/4$. The recursion gives $q=\frac12(\sqrt{5.333-3}-1)=0.264$ and $G=1-0.264^4=0.995$. The other rows follow in the same way.

| $x$ | $\bar n$ | $p$ | $3p$ | Result |
|---|---|---|---|---|
| 1/3 | 3.00 | 0.750 | 2.25 | $G=0.995$ |
| 1/2 | 2.00 | 0.500 | 1.50 | $G=0.854$ |
| 0.55 | 1.56 | 0.389 | 1.17 | $G=0.479$ |
| 0.60 | 1.00 | 0.250 | 0.75 | $S=5.0$ |

At $x=1/2$, where the tempting solution put the threshold, 85% of the silicons still belong to the infinite cluster. Most of the loss occurs between there and $4/7$. The linear law would give $12(0.389-0.333)=0.67$ at $x=0.55$ instead of 0.479, so its range of validity is narrower than this distance from threshold.

These values were tested on random graphs of 300,000 silicons. Each silicon received four link ends, the ends were paired at random, and one link was removed per unit of Na$_2$O. Such graphs contain few short rings and so resemble a tree locally. The largest cluster held shares of 0.995, 0.855 and 0.475 at the first three compositions. At $x=0.60$ the mean cluster size was 4.9, and the largest cluster held less than 0.03% of the silicons.

## When the breaking is not random

### Chemical ordering

A silicon with $n$ bridges is denoted Q$_n$. Random breaking produces silicons with very different numbers of bridges, but in a sodium silicate melt the reaction

$$2\,\mathrm{Q}_n\rightarrow \mathrm{Q}_{n-1}+\mathrm{Q}_{n+1}$$

costs energy. Take the same cost $D$ for each $n$. A species energy $U_n=Dn^2/2$ has this property, since

$$U_{n-1}+U_{n+1}-2U_n=\frac D2\left[(n-1)^2+(n+1)^2-2n^2\right]=D .$$

A term linear in $n$ could be added without changing this difference. It is absorbed in a factor $w^n$, which also fixes the mean. Treating the silicons as independent apart from that constraint, and counting the $\binom4n$ ways to choose the bridging corners, the equilibrium shares are

$$P_n\propto\binom4n w^n\exp\left(-\frac{Dn^2}{2k_BT}\right).$$

For $D=0$ this is the binomial distribution again. A positive $D$ suppresses the extremes and reduces $\sigma^2$ at fixed $\bar n$.

Assume that bridges still connect silicons at random once the shares are given. The condition $b=1$ means $\sum_n n(n-1)P_n=\sum_n nP_n$, or

$$\sum_n n(n-2)P_n=-P_1+3P_3+8P_4=0 .$$

Chain ends, Q$_1$, are balanced against branch points, Q$_3$ and Q$_4$. The chain members Q$_2$ drop out, because they only lengthen a path. The random case fits: at $p=1/3$ the shares are $P_1=32/81$, $P_3=8/81$ and $P_4=1/81$, and $-32+24+8=0$.

In the opposite limit, $D\gg k_BT$, only the two species adjacent to the mean survive. For $\bar n$ between 2 and 3 these are Q$_2$ and Q$_3$, and the sum is $3P_3>0$. For $\bar n$ between 1 and 2 they are Q$_1$ and Q$_2$, and the sum is $-P_1<0$. The sign changes at $\bar n=2$, hence at $x=1/2$. The tempting answer is thus the threshold of a strongly ordered network, not of the random one in the problem.

For an intermediate case take $D=0.15$ eV and let the structure freeze at 750 K; both are rough values. Then $\exp(-D/k_BT)=0.098$. At the disilicate composition, with $\bar n=3$ held fixed, the share of Q$_3$ rises from 0.42 in the random network to 0.72, while Q$_4$ falls from 0.32 to 0.14. The threshold moves to $x=0.520$, with $\bar n=1.83$. At 1500 K, with the same $D$, it lies at $x=0.533$: higher temperature makes the distribution more random and moves the threshold back towards $4/7$.

Random graphs built with the 750 K shares support the condition. With $x$ lower than the predicted threshold by 0.03, the largest cluster held 95% of the silicons; with $x$ higher by 0.03, it held about 0.02%.

### Rings

A real silica network contains closed rings. If the breaking remains random and independent, rings cannot raise $x_c$ above $4/7$. To see this, take any infinite network in which each silicon has four links. From a given silicon there are at most $4\cdot3^{k-1}$ paths of $k$ links that never revisit a site, because each step after the first has at most three choices. The expected number of fully intact ones is therefore at most

$$4\cdot3^{k-1}p^k=4p(3p)^{k-1}.$$

For $p<1/3$ this tends to zero as $k$ grows. A silicon in an infinite cluster would have at least one such path of every length, so no infinite cluster exists. Hence $p_c\ge1/3$ and $x_c\le4/7$, with equality on the Bethe lattice.

The size of the shift depends on the network. The silicons of ideal cristobalite, a crystalline form of silica, occupy a diamond lattice, which serves here as an example of a network with rings. A glass has a different mix of ring sizes, so its shift may differ. Links were restored in random order to finite diamond lattices until a cluster spanned the sample from one face to the opposite one. The mean fraction of links needed was $0.380\pm0.003$ for 12 cells per edge and $0.384\pm0.002$ for 24, where the uncertainties are standard errors over 40 samples. No extrapolation to infinite size was made, and the threshold of an infinite lattice can differ from these values by about 0.01, so the second figure of $p_c$ is uncertain. Both $p_c=0.38$ and $p_c=0.39$ give $x_c\approx0.55$. Some intact links close rings between silicons that are already connected, and these do not extend the cluster.

### Free oxide

Suppose that a fraction $f$ of the Na$_2$O supplies oxygen ions that bond to no silicon. The oxygen count becomes $B+N+fx=2-x$, while the bond count is unchanged. Subtraction now gives $B=2-3x+fx$. Setting $\bar n=2B/(1-x)=4/3$,

$$6\left[2-(3-f)x\right]=4(1-x)\quad\Rightarrow\quad 8=(14-6f)x\quad\Rightarrow\quad x_c=\frac{4}{7-3f}.$$

Less bridge breaking per unit of Na$_2$O means that more is needed. For $f=0.05$, a rough value, $x_c=0.584$.

## What the threshold means for a real glass

Common sodium silicate glasses contain very roughly 20 to 40 mol% Na$_2$O. The threshold lies well beyond that range, in a region where melts crystallize readily, so $4/7$ is a property of the model network and not a forecast that a stable glass exists there. Of the assumptions, random breaking is the one whose failure moves the number most in the estimates above: by $-0.051$ for ordering frozen in at 750 K, against about $-0.02$ for rings and $+0.013$ for free oxide. This ranking depends on the rough values chosen for $D$ and $f$: with $f=0.20$ the free-oxide shift would be $+0.054$, and with $D=0.03$ eV the ordering shift would be only about $-0.02$. Each shift was found with the other two effects absent. They need not add, and their joint effect was not computed.

Crossing the threshold also does not mean that the material falls apart. The calculation follows Si–O–Si connections alone, whereas sodium ions attract the non-bridging oxygens of neighbouring fragments and hold them together. Melting and mechanical rigidity need separate criteria.

In the oxide of a silicon device, sodium is a trace contaminant with $x\ll1$. Even if all of it broke bridges as assumed here, the broken fraction would be only $x/[2(1-x)]\approx x/2$, and the network would be very far from the threshold. Any harm done there by mobile sodium charge is outside this model.

The numerical output below lists the main values with further digits.

## Table of computed values

```
Threshold x_c = 0.5714 (57.14 mol% Na2O)
Threshold bridges per Si = 1.3333
Threshold intact fraction p_c = 0.3333
Atomic masses Na, Si, O = 22.990, 28.085, 15.999 u
Threshold by weight = 57.90 wt% Na2O
Silicons in each random graph = 300000
x = 0.3333: bridges per Si = 3.0000, p = 0.7500, 3p = 2.2500
  q = 0.2638, G formula = 0.9952, G graph = 0.9950
x = 0.5000: bridges per Si = 2.0000, p = 0.5000, 3p = 1.5000
  q = 0.6180, G formula = 0.8541, G graph = 0.8552
x = 0.5500: bridges per Si = 1.5556, p = 0.3889, 3p = 1.1667
  q = 0.8496, G formula = 0.4790, G graph = 0.4749
x = 0.6000: bridges per Si = 1.0000, p = 0.2500, 3p = 0.7500
  S formula = 5.000, S graph = 4.907, largest share = 0.00026
Ordering cost D = 0.15 eV (rough)
T = 750 K: exp(-D/kT) = 0.0982, ordered x_c = 0.5203, n_c = 1.8303
  largest share at x_c-0.03: 0.9479, at x_c+0.03: 0.00024
T = 1500 K: exp(-D/kT) = 0.3133, ordered x_c = 0.5334, n_c = 1.7141
  largest share at x_c-0.03: 0.8407, at x_c+0.03: 0.00021
Strong-ordering limit (factor 1e-6): x_c = 0.5001
x = 1/3, random Q0..Q4 = 0.0039, 0.0469, 0.2109, 0.4219, 0.3164
x = 1/3, ordered Q0..Q4 at 750 K = 0.0000, 0.0011, 0.1374, 0.7218, 0.1397
Diamond lattice, 12 cells per edge: p_c = 0.3800 +- 0.0033
  corresponding x_c = 0.5536
Diamond lattice, 24 cells per edge: p_c = 0.3844 +- 0.0017
  corresponding x_c = 0.5518
Free-oxide fraction f = 0.05 (rough): x_c = 0.5839
Shift of x_c: ordering at 750 K -0.0511, rings -0.0196, free oxide 0.0125
```
